# Comment on joining the Zeeman levels of a ²D term by energy order: a numerical check

```python
# Result under test: for a doublet-D term (L=2, S=1/2) in a magnetic field,
#   H = A L.S + b (Lz + g Sz),   b = mu_B B,   x = b/|A|,
# weak- and strong-field states are joined at equal M = ML + MS, not by energy
# rank.  Equal-M levels keep a finite gap; levels of different M cross where
#   (d^2-c^2) x^2 - c (M+M') x - (25-c^2)/4 = 0,  c = g-1, d = M-M' > 0,
# M being a lower and M' an upper level of its block (A > 0).
# Curves are labelled (2M, 'u' or 'l'); the single states M=+-5/2 carry 'u'.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def spin_matrices(j):
    m = np.arange(j, -j - 0.5, -1.0)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (up + up.T) / 2, (up - up.T) / 2j, np.diag(m)


L = [np.kron(q, np.eye(2)) for q in spin_matrices(2)]
S = [np.kron(np.eye(5), q) for q in spin_matrices(0.5)]
J = [p + q for p, q in zip(L, S)]
LS = sum(p @ q for p, q in zip(L, S)).real
J2 = sum(q @ q for q in J).real
ml, ms = np.diag(L[2]).real, np.diag(S[2]).real
twoM = np.rint(2 * (ml + ms)).astype(int)
block = {t: np.where(twoM == t)[0] for t in range(-5, 6, 2)}
curves = [(t, 'u') for t in range(5, -6, -2)] + [(t, 'l') for t in (3, 1, -1, -3)]
G = abs(const.physical_constants['electron g factor'][0])


def ham(x, g=G, A=1.0):
    return A * LS + x * np.diag(ml + g * ms)


def level(curve, x, g=G, A=1.0):
    i = block[curve[0]]
    e = np.linalg.eigvalsh(ham(x, g, A)[np.ix_(i, i)])
    return e[-1] if curve[1] == 'u' else e[0]


def formula(curve, x, g=G):
    M, c = curve[0] / 2, g - 1
    if abs(curve[0]) == 5:
        return 1 + np.sign(M) * x * (2 + g / 2)
    s = np.sqrt(6.25 + 2 * M * c * x + (c * x)**2)
    return -0.25 + M * x + (0.5 if curve[1] == 'u' else -0.5) * s


# Conservation laws and closed level formula
H = ham(1.3)
assert np.allclose(H @ J[2], J[2] @ H)
assert np.linalg.norm(H @ J2 - J2 @ H) > 0.1
for x in (0.0, 0.3, 1.5, 4.0, 30.0):
    for q in curves:
        assert abs(level(q, x) - formula(q, x)) < 1e-11

# Weak-field slopes and strong-field expansion
c = G - 1
for q in curves:
    M = q[0] / 2
    slope = (level(q, 1e-4) - level(q, -1e-4)) / 2e-4
    gj = 1 + c / 5 if q[1] == 'u' else 1 - c / 5
    assert abs(slope - M * gj) < 1e-6
    if abs(q[0]) < 5:
        spin = 0.5 if q[1] == 'u' else -0.5
        orb, xs = M - spin, 200.0
        rest = level(q, xs) - xs * (orb + G * spin) - orb * spin
        want = 2 * spin * (6.25 - M * M) / (4 * c * xs)
        assert abs(rest / want - 1) < 0.03


def correlation(A):
    rows = {}
    for q in curves:
        i = block[q[0]]
        k = -1 if q[1] == 'u' else 0
        weak = np.linalg.eigh(ham(1e-4, G, A)[np.ix_(i, i)])[1][:, k]
        strong = np.linalg.eigh(ham(20.0, G, A)[np.ix_(i, i)])[1][:, k]
        jj = weak @ J2[np.ix_(i, i)] @ weak
        n = i[np.argmax(strong**2)]
        assert np.max(strong**2) > 0.98
        rows[q] = (int(round(np.sqrt(1 + 4 * jj) - 1)), int(ml[n]), int(2 * ms[n]))
    return rows


table = correlation(1.0)
inverted = correlation(-1.0)
assert all((r[0] == 5) == (q[1] == 'u') for q, r in table.items())
assert all(r[2] == -1 for r in table.values() if r[0] == 3)
assert all(r[2] == 1 for r in inverted.values() if r[0] == 3)
for x in (0.4, 2.2):
    for t in (-3, -1, 1, 3):
        for a, o in (('u', 'l'), ('l', 'u')):
            assert abs(level((t, a), x, G, -1.0) + level((-t, o), x)) < 1e-11
    for t in (-5, 5):
        assert abs(level((t, 'u'), x, G, -1.0) + level((-t, 'u'), x)) < 1e-11
weak_order = sorted(curves, key=lambda q: -level(q, 0.01))
strong_order = sorted(curves, key=lambda q: -level(q, 20.0))
wrong_M = sum(a[0] != b[0] for a, b in zip(weak_order, strong_order))
assert wrong_M > 0

# Crossings found by scanning matrix eigenvalues over all pairs of unequal M.
# The shift keeps grid points off the round values of x where levels can meet.
grid = np.concatenate([np.linspace(0.01, 20, 2000) + 0.0037,
                       np.geomspace(20.1, 5000, 600)])


def scan(g):
    e = {}
    for t, i in block.items():
        zee = np.diag((ml + g * ms)[i])
        ev = np.linalg.eigvalsh(LS[np.ix_(i, i)] + grid[:, None, None] * zee)
        e[(t, 'u')] = ev[:, -1]
        if len(i) == 2:
            e[(t, 'l')] = ev[:, 0]
    found = []
    for n, p in enumerate(curves):
        for q in curves[n + 1:]:
            if p[0] == q[0]:
                continue
            diff = e[p] - e[q]
            assert np.min(np.abs(diff)) > 1e-9   # no crossing sits on a grid point
            for k in np.where(diff[:-1] * diff[1:] < 0)[0]:
                root = brentq(lambda x: level(p, x, g) - level(q, x, g),
                              grid[k], grid[k + 1], xtol=1e-12)
                a, b = sorted((p, q), key=lambda w: w[1])
                found.append((root, a, b))
    return sorted(found)


def predicted(g):
    c, out = g - 1, []
    for tl in (3, 1, -1, -3):
        for tu in range(-5, tl, 2):
            d, total = (tl - tu) / 2, (tl + tu) / 2
            for r in np.roots([d * d - c * c, -c * total, -(25 - c * c) / 4]):
                if abs(r.imag) > 1e-9 or r.real <= 0:
                    continue
                x = r.real
                s_upper = d * x - c / 2
                if s_upper < 0:
                    continue
                if tu == -5 and abs(s_upper - (2.5 - c * x)) > 1e-7:
                    continue
                out.append((x, (tl, 'l'), (tu, 'u')))
    return sorted(out)


cross2, cross = scan(2.0), scan(G)
for got, want in ((cross2, predicted(2.0)), (cross, predicted(G))):
    assert len(got) == len(want), (got, want)
    for a, b in zip(got, want):
        assert a[1:] == b[1:] and abs(a[0] / b[0] - 1) < 1e-7
assert len(cross2) == 8 and len(cross) == 9
for x, a, b in cross2:
    if b[0] == -5:
        assert abs(x - 6 / (a[0] + 7)) < 1e-9

# Smallest gap between equal-M levels
min_gap = {}
for t in (-3, -1):
    r = minimize_scalar(lambda x: level((t, 'u'), x) - level((t, 'l'), x),
                        bounds=(0, 10), method='bounded', options={'xatol': 1e-9})
    assert abs(r.fun - np.sqrt(6.25 - t * t / 4)) < 1e-9
    assert abs(r.x + t / 2 / c) < 1e-5
    min_gap[t] = (r.x, r.fun)

# A tilted uniform field gives the same spectrum as an axial one
for x in (0.6, 1.5):
    tilt = 0.4
    Ht = LS + x * (np.cos(tilt) * (L[2] + G * S[2]) + np.sin(tilt) * (L[0] + G * S[0]))
    assert np.allclose(np.linalg.eigvalsh(Ht), np.linalg.eigvalsh(ham(x)), atol=1e-11)

# Breaking axial symmetry: V = eps (Lx^2 - Ly^2)
V = (L[0] @ L[0] - L[1] @ L[1]).real


def opened_gap(x0, curve, eps):
    k = int(np.sum(np.linalg.eigvalsh(ham(x0)) < level(curve, x0) - 1e-6))

    def gap(x):
        e = np.linalg.eigvalsh(ham(x) + eps * V)
        return e[k + 1] - e[k]
    return minimize_scalar(gap, bounds=(x0 - 0.02, x0 + 0.02), method='bounded',
                           options={'xatol': 1e-11, 'maxiter': 300}).fun


def state(curve, x):
    i = block[curve[0]]
    v = np.zeros(10)
    vec = np.linalg.eigh(ham(x)[np.ix_(i, i)])[1]
    v[i] = vec[:, -1 if curve[1] == 'u' else 0]
    return v


A_cm, eps_cm = 2.0, 0.01
eps = eps_cm / A_cm
gaps = []
for x, a, b in cross[:8]:
    dM = (a[0] - b[0]) // 2
    gap = opened_gap(x, a, eps)
    first = 2 * eps * abs(state(a, x) @ V @ state(b, x))
    if dM % 2:
        assert gap < 1e-6          # limited by the line search at a sharp minimum
    elif dM == 2:
        assert first > 0.1 * eps and abs(gap / first - 1) < 0.02
    else:
        assert first < 1e-12 and gap > 1e-5
        assert abs(gap / opened_gap(x, a, eps / 2) - 4) < 0.1
    gaps.append((dM, gap))

# Worked example
muB = const.physical_constants['Bohr magneton'][0] / (const.h * const.c * 100)
a0 = const.physical_constants['Bohr radius'][0]
tesla = A_cm / muB


def diamagnetic(B):
    return (const.e * B * a0)**2 / (8 * const.m_e) / (const.h * const.c * 100)


def name(q):
    return f"M={q[0]:+d}/2 (J={table[q][0]}/2)"


print(f"A = {A_cm:.1f} cm^-1, g = {G:.6f}, mu_B = {muB:.6f} cm^-1/T")
print(f"J=5/2 at {A_cm*level((1,'u'),0):.3f}, J=3/2 at {A_cm*level((1,'l'),0):.3f} cm^-1")
print(f"g_J: J=5/2 {1+c/5:.5f}, J=3/2 {1-c/5:.5f}; b=A at {tesla:.4f} T")
print(f"Correlation; ranks from top at {0.01*tesla:.4f} T and {20*tesla:.2f} T")
for n, q in enumerate(weak_order):
    j, o, s = table[q]
    print(f" {n+1:2d} {name(q)} -> ML={o:+d} MS={s:+d}/2 rank {strong_order.index(q)+1}")
print(f"Rank-by-rank lines that violate M: {wrong_M} of {len(curves)}")
fields = (0, 2, 4, 8, 16)
print("Levels in cm^-1 at B/T =", *fields)
for q in weak_order:
    print(f" {name(q)}", *[f"{A_cm*level(q, B/tesla):9.4f}" for B in fields])
print("Crossings: b/A for g=2; B in T and E in cm^-1 for true g")
for (x2, a2, b2), (x, a, b) in zip(cross2, cross):
    assert (a2, b2) == (a, b)
    print(f" {name(a)} x {name(b)}: {x2:.5f}; {x*tesla:.4f} T; {A_cm*level(a,x):.4f}")
xr, a, b = cross[8]
print(f"Formal recrossing M={a[0]}/2, {b[0]}/2: b/A={xr:.2f}, B={xr*tesla:.1f} T")
print(f" e^2B^2a0^2/(8m) there: {diamagnetic(xr*tesla):.3f} cm^-1")
print(f" same at last ordinary crossing: {diamagnetic(cross[7][0]*tesla):.2e} cm^-1")
for t, (x, gap) in min_gap.items():
    print(f"Smallest gap M={t}/2: {A_cm*gap:.4f} cm^-1 at {x*tesla:.4f} T")
print(f"Gaps opened by eps(Lx^2-Ly^2), eps = {eps_cm} cm^-1:")
for (x, a, b), (dM, gap) in zip(cross, gaps):
    text = "below 2e-6" if gap < 1e-6 else f"{A_cm*gap:.6f}"
    print(f" at {x*tesla:.4f} T, Delta M={dM}: {text} cm^-1")
to_up = sum(r[2] == 1 for r in inverted.values() if r[0] == 3)
print(f"Inverted term: J=3/2 states going to MS=+1/2: {to_up} of 4")
print("all good")
```

Printed output:

```
A = 2.0 cm^-1, g = 2.002319, mu_B = 0.466864 cm^-1/T
J=5/2 at 2.000, J=3/2 at -3.000 cm^-1
g_J: J=5/2 1.20046, J=3/2 0.79954; b=A at 4.2839 T
Correlation; ranks from top at 0.0428 T and 85.68 T
  1 M=+5/2 (J=5/2) -> ML=+2 MS=+1/2 rank 1
  2 M=+3/2 (J=5/2) -> ML=+1 MS=+1/2 rank 2
  3 M=+1/2 (J=5/2) -> ML=+0 MS=+1/2 rank 3
  4 M=-1/2 (J=5/2) -> ML=-1 MS=+1/2 rank 5
  5 M=-3/2 (J=5/2) -> ML=-2 MS=+1/2 rank 8
  6 M=-5/2 (J=5/2) -> ML=-2 MS=-1/2 rank 10
  7 M=+3/2 (J=3/2) -> ML=+2 MS=-1/2 rank 4
  8 M=+1/2 (J=3/2) -> ML=+1 MS=-1/2 rank 6
  9 M=-1/2 (J=3/2) -> ML=+0 MS=-1/2 rank 7
 10 M=-3/2 (J=3/2) -> ML=-1 MS=-1/2 rank 9
Rank-by-rank lines that violate M: 7 of 10
Levels in cm^-1 at B/T = 0 2 4 8 16
 M=+5/2 (J=5/2)    2.0000    4.8023    7.6045   13.2091   24.4182
 M=+3/2 (J=5/2)    2.0000    3.7064    5.4529    9.0227   16.3168
 M=+1/2 (J=5/2)    2.0000    2.6007    3.2731    4.7771    8.1347
 M=-1/2 (J=5/2)    2.0000    1.4828    1.0542    0.4400   -0.1703
 M=-3/2 (J=5/2)    2.0000    0.3500   -1.2232   -4.0681   -8.6991
 M=-5/2 (J=5/2)    2.0000   -0.8023   -3.6045   -9.2091  -20.4182
 M=+3/2 (J=3/2)   -3.0000   -1.9053   -0.8506    1.1820    5.0927
 M=+1/2 (J=3/2)   -3.0000   -2.6669   -2.4056   -2.0421   -1.6649
 M=-1/2 (J=3/2)   -3.0000   -3.4166   -3.9217   -5.1749   -8.2995
 M=-3/2 (J=3/2)   -3.0000   -4.1512   -5.3792   -8.1366  -14.7103
Crossings: b/A for g=2; B in T and E in cm^-1 for true g
 M=+3/2 (J=3/2) x M=-5/2 (J=5/2): 0.60000; 2.5701 T; -1.6011
 M=+1/2 (J=3/2) x M=-5/2 (J=5/2): 0.75000; 3.2123 T; -2.5009
 M=+3/2 (J=3/2) x M=-3/2 (J=5/2): 0.86603; 3.7107 T; -1.0012
 M=-1/2 (J=3/2) x M=-5/2 (J=5/2): 1.00000; 4.2822 T; -4.0000
 M=+1/2 (J=3/2) x M=-3/2 (J=5/2): 1.25733; 5.3879 T; -2.2589
 M=-3/2 (J=3/2) x M=-5/2 (J=5/2): 1.50000; 6.4209 T; -6.9965
 M=+3/2 (J=3/2) x M=-1/2 (J=5/2): 1.59067; 6.8214 T; 0.5912
 M=-1/2 (J=3/2) x M=-3/2 (J=5/2): 3.00000; 12.9096 T; -7.0282
Formal recrossing M=-1/2, -3/2: b/A=428.65, B=1836.3 T
 e^2B^2a0^2/(8m) there: 1.674 cm^-1
 same at last ordinary crossing: 8.28e-05 cm^-1
Smallest gap M=-3/2: 4.0000 cm^-1 at 6.4110 T
Smallest gap M=-1/2: 4.8990 cm^-1 at 2.1370 T
Gaps opened by eps(Lx^2-Ly^2), eps = 0.01 cm^-1:
 at 2.5701 T, Delta M=4: 0.000349 cm^-1
 at 3.2123 T, Delta M=3: below 2e-6 cm^-1
 at 3.7107 T, Delta M=3: below 2e-6 cm^-1
 at 4.2822 T, Delta M=2: 0.037958 cm^-1
 at 5.3879 T, Delta M=2: 0.025096 cm^-1
 at 6.4209 T, Delta M=1: below 2e-6 cm^-1
 at 6.8214 T, Delta M=2: 0.011314 cm^-1
 at 12.9096 T, Delta M=1: below 2e-6 cm^-1
Inverted term: J=3/2 states going to MS=+1/2: 4 of 4
all good
```
